# Fermi-level pinning slopes of silica and hafnia from Mönch's relation: a numerical check

```python
# Result under test: Moench's empirical pinning slope
#   S = 1/(1 + 0.1*(eps_inf - 1)^2)
# gives about 0.86 for silica (eps_inf 2.25) and 0.53 for hafnia (eps_inf 4).
# S = d(electron barrier)/d(metal work function), dimensionless.
# The coefficient 0.1 is empirical. The form 1/(1+a) is tested against a
# charge-balance model: gap states of density N (per area and energy) at
# depth delta, a = 4 pi N delta/eps_i in atomic units.
# chi: affinity; cnl: neutrality level below vacuum; gap: band gap (all eV).
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, i0

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom
KB = const.k / const.e


def pinning_slope(eps):
    return 1 / (1 + 0.1 * (eps - 1) ** 2)


def solved_barrier(metal, material, density, depth, temperature):
    """Barrier in eV from Gauss's law in SI units and Fermi filling."""
    gap, chi, cnl, eps = (material[k] for k in ("gap", "chi", "cnl", "eps"))
    energy = np.linspace(0, gap, 10001)  # measured from valence edge
    neutral_filling = chi + gap - cnl

    def imbalance(shift):
        fermi = chi + gap - metal - shift
        occupation = expit((fermi - energy) / (KB * temperature))
        filling = np.trapezoid(occupation, energy) if hasattr(
            np, "trapezoid") else np.trapz(occupation, energy)
        electrons = density * 1e20 * (filling - neutral_filling)  # m^-2
        gauss_shift = (const.e * electrons * depth * 1e-10
                       / (const.epsilon_0 * eps))
        return shift - gauss_shift

    shift = brentq(imbalance, -2, 2, xtol=1e-13)
    return metal - chi + shift


def distributed_slope(a, intervals):
    """u'' = a exp(-z) u, u(0)=1, u'(30)=0, z in decay lengths; u(30)."""
    z = np.linspace(0, 30, intervals + 1)[1:]
    h = 30 / intervals
    bands = np.zeros((3, intervals))
    bands[0, 1:] = 1
    bands[1] = -2 - h**2 * a * np.exp(-z)
    bands[2, :-1] = 1
    bands[2, -2] = 2  # zero slope at the far end
    rhs = np.zeros(intervals)
    rhs[0] = -1
    return solve_banded((1, 1), bands, rhs)[-1]


# Rough typical material values; static constants serve only as a warning.
materials = {
    "SiO2": dict(eps=2.25, static=3.9, gap=9.0, chi=0.9, cnl=5.4, claim=0.86),
    "HfO2": dict(eps=4.0, static=22.0, gap=5.8, chi=2.4, cnl=4.6, claim=0.53),
}
low_metal, high_metal = 4.1, 5.1   # eV
depth = 2.0                        # angstrom
oxide_field = 0.01                 # V/angstrom
cnl_error = 0.3                    # eV

print(f"metal work functions: {low_metal:.1f}, {high_metal:.1f} eV")
print(f"gap-state depth: {depth:.1f} angstrom")
print(f"oxide field for image force: {oxide_field*100:.1f} MV/cm")
print(f"assumed error of neutrality level: {cnl_error:.1f} eV")

# The sheet model is the first order of the distributed model.
small = 0.01
second_order = (i0(2 * np.sqrt(small)) - 1 - small) / small**2
assert abs(second_order - 0.25) < 1e-3  # next term is small/36

for name, m in materials.items():
    eps, chi, cnl = m["eps"], m["chi"], m["cnl"]
    S = pinning_slope(eps)
    a = 0.1 * (eps - 1) ** 2
    assert abs(S - m["claim"]) < 0.005

    # Density implied by the fit, through the atomic-unit formula.
    density_au = eps * a / (4 * np.pi * depth / BOHR)
    density = density_au / (HARTREE * BOHR**2)  # eV^-1 angstrom^-2

    # Independent road: nonlinear charge balance in SI units.
    barriers = [solved_barrier(w, m, density, depth, 300)
                for w in (low_metal, high_metal)]
    hot = [solved_barrier(w, m, density, depth, 400)
           for w in (low_metal, high_metal)]
    slope = (barriers[1] - barriers[0]) / (high_metal - low_metal)
    hot_slope = (hot[1] - hot[0]) / (high_metal - low_metal)
    assert abs(slope - S) < 1e-6
    assert abs(hot_slope - S) < 1e-6
    for w, solved in zip((low_metal, high_metal), barriers):
        assert abs(solved - (S * (w - cnl) + cnl - chi)) < 1e-6

    # Influence of the neutrality level on the barrier.
    moved = dict(m, cnl=cnl + cnl_error)
    cnl_effect = solved_barrier(low_metal, moved, density, depth,
                                300) - barriers[0]
    assert abs(cnl_effect - (1 - S) * cnl_error) < 1e-6

    # Sensitivity to the optical constant.
    step = 1e-4
    numeric = (pinning_slope(eps + step) - pinning_slope(eps - step)) / (
        2 * step)
    sensitivity = -0.2 * (eps - 1) * S**2
    assert abs(numeric - sensitivity) < 1e-7

    # Gap-state charge spread over an exponential tail.
    coarse = distributed_slope(a, 4000)
    fine = distributed_slope(a, 8000)
    assert abs(fine - 1 / i0(2 * np.sqrt(a))) < 1e-5
    a_spread = brentq(lambda x: i0(2 * np.sqrt(x)) - 1 / S, 1e-6, 5)
    assert abs(distributed_slope(a_spread, 8000) - S) < 1e-5

    # Image-force lowering: numerical barrier top against closed formula.
    top = minimize_scalar(
        lambda x: COULOMB / (4 * eps * x) + oxide_field * x,
        bounds=(0.5, 100), method="bounded", options={"xatol": 1e-8})
    lowering = np.sqrt(COULOMB * oxide_field / eps)
    assert abs(top.fun - lowering) < 1e-8

    dipole = barriers[0] - (low_metal - chi)
    print(f"{name}: eps_inf {eps:.2f}, a = {a:.5f}, S = {S:.4f}")
    print(f"  gap {m['gap']:.1f}, chi {chi:.1f}, CNL depth {cnl:.1f} eV")
    print(f"  slope from charge balance, 300 K: {slope:.4f}")
    print(f"  slope change 300 to 400 K: {abs(hot_slope-slope):.1e}")
    print(f"  barrier, low work function: {barriers[0]:.3f} eV")
    print(f"  barrier, high work function: {barriers[1]:.3f} eV")
    print(f"  unpinned barrier, low metal: {low_metal-chi:.3f} eV")
    print(f"  band shift D, low metal: {dipole:.3f} eV")
    print(f"  field in dipole layer: {dipole/depth*100:.1f} MV/cm")
    print(f"  effective span: {barriers[1]-barriers[0]:.3f} eV")
    print(f"  metal span for 1 eV effective: {1/S:.3f} eV")
    print(f"  implied N: {density:.3e} per eV angstrom^2")
    print(f"  implied N: {density*1e16:.2e} per eV cm^2")
    print(f"  dS/d(eps_inf): {sensitivity:.4f}")
    print(f"  S at eps_inf -10%, +10%: {pinning_slope(0.9*eps):.3f}, "
          f"{pinning_slope(1.1*eps):.3f}")
    print(f"  barrier change from CNL error: {cnl_effect:.3f} eV")
    print(f"  image-force lowering: {lowering:.3f} eV")
    print(f"  spread charge, same N: S = {fine:.4f}")
    print(f"  mesh-halving shift of that S: {abs(fine-coarse):.1e}")
    print(f"  spread charge, same S: N ratio = {a_spread/a:.3f}")
    print(f"  wrong use of static eps {m['static']:.1f}: "
          f"S = {pinning_slope(m['static']):.3f}")

print("success")
```

It prints:

```
metal work functions: 4.1, 5.1 eV
gap-state depth: 2.0 angstrom
oxide field for image force: 1.0 MV/cm
assumed error of neutrality level: 0.3 eV
SiO2: eps_inf 2.25, a = 0.15625, S = 0.8649
  gap 9.0, chi 0.9, CNL depth 5.4 eV
  slope from charge balance, 300 K: 0.8649
  slope change 300 to 400 K: 0.0e+00
  barrier, low work function: 3.376 eV
  barrier, high work function: 4.241 eV
  unpinned barrier, low metal: 3.200 eV
  band shift D, low metal: 0.176 eV
  field in dipole layer: 8.8 MV/cm
  effective span: 0.865 eV
  metal span for 1 eV effective: 1.156 eV
  implied N: 9.714e-04 per eV angstrom^2
  implied N: 9.71e+12 per eV cm^2
  dS/d(eps_inf): -0.1870
  S at eps_inf -10%, +10%: 0.905, 0.821
  barrier change from CNL error: 0.041 eV
  image-force lowering: 0.253 eV
  spread charge, same N: S = 0.8602
  mesh-halving shift of that S: 4.9e-07
  spread charge, same S: N ratio = 0.963
  wrong use of static eps 3.9: S = 0.543
HfO2: eps_inf 4.00, a = 0.90000, S = 0.5263
  gap 5.8, chi 2.4, CNL depth 4.6 eV
  slope from charge balance, 300 K: 0.5263
  slope change 300 to 400 K: 1.2e-14
  barrier, low work function: 1.937 eV
  barrier, high work function: 2.463 eV
  unpinned barrier, low metal: 1.700 eV
  band shift D, low metal: 0.237 eV
  field in dipole layer: 11.8 MV/cm
  effective span: 0.526 eV
  metal span for 1 eV effective: 1.900 eV
  implied N: 9.947e-03 per eV angstrom^2
  implied N: 9.95e+13 per eV cm^2
  dS/d(eps_inf): -0.1662
  S at eps_inf -10%, +10%: 0.597, 0.464
  barrier change from CNL error: 0.142 eV
  image-force lowering: 0.190 eV
  spread charge, same N: S = 0.4708
  mesh-halving shift of that S: 1.7e-06
  spread charge, same S: N ratio = 0.831
  wrong use of static eps 22.0: S = 0.022
success
```
